# Large-Signal Chirp of a Directly Modulated Semiconductor Laser: a program that tests the result

```python
"""Large-signal chirp of a directly modulated single-mode laser.

Result under test:
    dnu(t) = alpha/(4 pi) * [ d ln P/dt + kappa*P ],
    kappa  = Gamma*eps/(eta*h*nu*V)
dnu: optical frequency relative to the point where uncompressed modal gain
equals cavity loss; P: output power; alpha: linewidth enhancement factor;
Gamma: confinement factor; eps: gain compression factor; V: active volume;
eta: fraction of lost photons leaving through the used facet.
S is the photon density in the mode volume V/Gamma, N the carrier density.
Lengths are in cm, times in s (ps inside the integrator), power in W.
Device parameters are rough typical values of a 1550 nm InGaAsP/InP laser.
"""
import numpy as np
from scipy.constants import c, h, e, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Device parameters
WAVELENGTH = 1550e-7
LENGTH, WIDTH, THICKNESS = 250e-4, 1.5e-4, 42e-7
GAMMA, ALPHA, EPS = 0.06, 3.0, 2e-17
GAIN_SLOPE, N_TR = 6e-16, 1.5e18
GROUP_INDEX, PHASE_INDEX = 3.7, 3.2
LOSS_INTERNAL, LOSS_MIRROR, FRONT_SHARE = 15.0, 40.0, 0.9
REC_A, REC_B, REC_C, BETA = 1e8, 1e-10, 4e-29, 1e-4
P_LOW, P_HIGH = 3e-3, 10e-3

# Derived quantities
C_CM = 100 * c
VG = C_CM / GROUP_INDEX
PHOTON = h * C_CM / WAVELENGTH
VOLUME = LENGTH * WIDTH * THICKNESS
TAU_P = 1 / (VG * (LOSS_INTERNAL + LOSS_MIRROR))
ETA = FRONT_SHARE * LOSS_MIRROR / (LOSS_INTERNAL + LOSS_MIRROR)
POWER_PER_S = ETA * PHOTON * VOLUME / (GAMMA * TAU_P)
KAPPA = GAMMA * EPS / (ETA * PHOTON * VOLUME)
PREF = ALPHA / (4 * pi)
N_TH = N_TR + 1 / (GAMMA * VG * GAIN_SLOPE * TAU_P)


def recombination(n):
    return REC_A * n + REC_B * n**2 + REC_C * n**3


def linear_gain(n):
    return GAMMA * VG * GAIN_SLOPE * (n - N_TR)


def spontaneous(n):
    return GAMMA * BETA * REC_B * n**2


def steady(power, eps):
    """Carrier density and current that hold a given steady power."""
    s = power / POWER_PER_S

    def balance(n):
        return (linear_gain(n) / (1 + eps * s) - 1 / TAU_P
                + spontaneous(n) / s) * TAU_P
    n = brentq(balance, N_TR, 3 * N_TH, xtol=1e3, rtol=1e-14)
    stimulated = linear_gain(n) / (1 + eps * s) * s / GAMMA
    return n, e * VOLUME * (recombination(n) + stimulated)


def simulate(current, power0, eps, times_ps, index_follows_compressed=False):
    """Integrate carriers and complex field; frequency from field phase."""
    n0, _ = steady(power0, eps)
    field0 = np.sqrt(power0 / POWER_PER_S / 1e15)

    def rhs(t, y):
        n = y[0] * 1e18
        field = complex(y[1], y[2])
        s = 1e15 * (y[1]**2 + y[2]**2)
        lin = linear_gain(n)
        comp = lin / (1 + eps * s)
        dn = current(t) / (e * VOLUME) - recombination(n) - comp * s / GAMMA
        index_gain = comp if index_follows_compressed else lin
        growth = 0.5 * (comp - 1 / TAU_P + spontaneous(n) / s)
        turning = 0.5 * ALPHA * (index_gain - 1 / TAU_P)
        df = complex(growth, turning) * field
        return [dn * 1e-30, df.real * 1e-12, df.imag * 1e-12]

    sol = solve_ivp(rhs, (times_ps[0], times_ps[-1]), [n0 / 1e18, field0, 0.0],
                    method="DOP853", t_eval=times_ps, rtol=1e-9, atol=1e-11,
                    max_step=2.0)
    assert sol.success
    field = sol.y[1] + 1j * sol.y[2]
    seconds = times_ps * 1e-12
    freq = np.gradient(np.unwrap(np.angle(field)), seconds) / (2 * pi)
    power = POWER_PER_S * 1e15 * np.abs(field)**2
    return power, freq, sol.y[0] * 1e18


def pulse(i_low, i_high, t_rise, t_fall, width=20.0):
    def current(t):
        shape = 0.5 * (np.tanh((t - t_rise) / width)
                       - np.tanh((t - t_fall) / width))
        return i_low + (i_high - i_low) * shape
    return current


# Test: frequency shift of a dispersive cavity from its resonance condition
delta_n = 1e17
index_slope = -ALPHA * WAVELENGTH * GAIN_SLOPE / (4 * pi)
index_shift = GAMMA * index_slope * delta_n


def resonance(x):
    index = PHASE_INDEX + (GROUP_INDEX - PHASE_INDEX) * x + index_shift
    return (1 + x) * index - PHASE_INDEX


shift_root = brentq(resonance, -0.01, 0.01, xtol=1e-15) * C_CM / WAVELENGTH
shift_formula = PREF * GAMMA * VG * GAIN_SLOPE * delta_n
assert abs(shift_root / shift_formula - 1) < 1e-3

# Test: photon counting gives the slope efficiency (carriers nearly clamped)
n_low, i_low = steady(P_LOW, EPS)
n_high, i_high = steady(P_HIGH, EPS)
slope_sim = (P_HIGH - P_LOW) / (i_high - i_low)
slope_formula = ETA * PHOTON / e
assert abs(slope_sim / slope_formula - 1) < 0.02

# Test: large-signal pulse, frequency from the phase against law from power
T_RISE, T_FALL, T_END = 200.0, 1700.0, 4500.0
t = np.arange(0.0, T_END + 0.1, 0.25)
power, freq, carriers = simulate(pulse(i_low, i_high, T_RISE, T_FALL),
                                 P_LOW, EPS, t)
log_rate = np.gradient(np.log(power), t * 1e-12)
transient = PREF * log_rate
adiabatic = PREF * KAPPA * power
law = transient + adiabatic
s = power / POWER_PER_S
spont_rate = spontaneous(carriers) / s
full = PREF * ((1 + EPS * s) * (log_rate - spont_rate) + EPS * s / TAU_P)
inner = slice(5, -5)
peak = np.max(np.abs(freq[inner]))
error_full = np.max(np.abs(freq - full)[inner]) / peak
error_law = np.max(np.abs(freq - law)[inner]) / peak
assert error_full < 1e-3
assert error_law < 0.05      # neglected terms are of relative order eps*S

# Test: steady shift between the two levels
i_start = np.searchsorted(t, 50.0)
i_flat = np.searchsorted(t, T_FALL - 200.0)
shift_sim = freq[i_flat] - freq[i_start]
shift_law = PREF * KAPPA * (P_HIGH - P_LOW)
assert abs(shift_sim / shift_law - 1) < 0.01

# Test: cause of the adiabatic term, by two control runs
t_control = np.arange(0.0, 4200.1, 0.5)
control = []
for eps_run, follows in ((0.0, False), (EPS, True)):
    low = steady(P_LOW, eps_run)[1]
    high = steady(P_HIGH, eps_run)[1]
    _, f_run, _ = simulate(pulse(low, high, T_RISE, 1e5), P_LOW, eps_run,
                           t_control, follows)
    control.append(f_run[-10] - f_run[100])
assert all(abs(x) < 0.02 * shift_law for x in control)

# Test: small-signal ratio of frequency to power modulation at the crossover
f_cross = KAPPA * P_HIGH / (2 * pi)
omega = 2 * pi * f_cross
period_ps = 1e12 / f_cross
t_sine = np.arange(0, 12 * 400 + 11) * period_ps / 400
p_sine, f_sine, _ = simulate(
    lambda x: i_high * (1 + 0.01 * np.sin(omega * x * 1e-12)),
    P_HIGH, EPS, t_sine)
window = slice(8 * 400, 12 * 400)
wave = np.exp(-1j * omega * t_sine[window] * 1e-12)
ratio_sim = np.mean(f_sine[window] * wave) / np.mean(p_sine[window] * wave)
ratio_law = PREF / P_HIGH * (1j * omega + KAPPA * P_HIGH)
assert abs(ratio_sim / ratio_law - 1) < 0.03

# Size of neglected heating (rough typical thermal and electrical values)
TUNING_NM_K, R_THERMAL, HEAT_CAP = 0.1, 80.0, 1.5
V_JUNCTION, R_SERIES = 1.0, 5.0
ghz_per_k = -C_CM / WAVELENGTH**2 * TUNING_NM_K * 1e-7 / 1e9
heat = (V_JUNCTION * (i_high - i_low) + R_SERIES * (i_high**2 - i_low**2)
        - (P_HIGH - P_LOW))
pulse_s = (T_FALL - T_RISE) * 1e-12
warm_pulse = heat * pulse_s / (HEAT_CAP * VOLUME / GAMMA)
warm_steady = heat * R_THERMAL

# Printed numbers
print(f"wavelength {WAVELENGTH*1e7:.0f} nm; photon energy {PHOTON/e:.4f} eV")
print(f"length {LENGTH*1e4:.0f} um, width {WIDTH*1e4:.1f} um, "
      f"total well thickness {THICKNESS*1e7:.0f} nm")
print(f"active volume V = {VOLUME:.4e} cm3; Gamma = {GAMMA}")
print(f"alpha = {ALPHA}; eps = {EPS:.1e} cm3; gain slope = {GAIN_SLOPE:.1e} cm2")
print(f"transparency density = {N_TR:.2e} cm-3; beta = {BETA:.0e}")
print(f"recombination A = {REC_A:.0e} s-1, B = {REC_B:.0e} cm3/s, "
      f"C = {REC_C:.0e} cm6/s")
print(f"group index {GROUP_INDEX}; phase index {PHASE_INDEX}")
print(f"internal loss {LOSS_INTERNAL:.0f} cm-1; mirror loss "
      f"{LOSS_MIRROR:.0f} cm-1; front share {FRONT_SHARE}")
print(f"photon lifetime = {TAU_P*1e12:.3f} ps; eta = {ETA:.4f}")
print(f"threshold density = {N_TH:.3e} cm-3")
print(f"kappa = {KAPPA:.4e} s-1 W-1")
print(f"adiabatic coefficient alpha*kappa/4pi = {PREF*KAPPA/1e12:.4f} GHz/mW")
print(f"alpha/4pi = {PREF:.4f}")
print(f"cavity shift for 1e17 cm-3: root {shift_root/1e9:.4f} GHz, "
      f"formula {shift_formula/1e9:.4f} GHz")
print(f"levels {P_LOW*1e3:.0f} and {P_HIGH*1e3:.0f} mW; currents "
      f"{i_low*1e3:.2f} and {i_high*1e3:.2f} mA")
print(f"slope efficiency: rate equations {slope_sim:.4f} W/A, "
      f"photon counting {slope_formula:.4f} W/A")
print(f"photon density at high level = {P_HIGH/POWER_PER_S:.3e} cm-3")
print(f"eps*S at high level = {EPS*P_HIGH/POWER_PER_S:.4f}")
print(f"current pulse: midpoints {T_RISE:.0f} and {T_FALL:.0f} ps, "
      f"10-90% edge {2*20*np.arctanh(0.8):.1f} ps")
print("instant: time ps | P mW | transient, adiabatic, law, simulated GHz")
instants = (("highest frequency", np.argmax(freq[inner]) + 5),
            ("peak power", np.argmax(power)), ("plateau", i_flat),
            ("lowest frequency", np.argmin(freq[inner]) + 5))
for name, k in instants:
    print(f"{name}: {t[k]:.1f} | {power[k]*1e3:.3f} | {transient[k]/1e9:.3f}, "
          f"{adiabatic[k]/1e9:.3f}, {law[k]/1e9:.3f}, {freq[k]/1e9:.3f}")
print(f"lowest power after the pulse = {power.min()*1e3:.3f} mW")
print(f"steady shift: law {shift_law/1e9:.4f} GHz, "
      f"simulated {shift_sim/1e9:.4f} GHz")
print(f"steady shift in wavelength = "
      f"{-shift_law*WAVELENGTH**2/C_CM*1e10:.2f} pm")
print(f"largest error / peak chirp: law {100*error_law:.2f} %, "
      f"full relation {100*error_full:.4f} %")
print(f"control shift without compression = {control[0]/1e6:.2f} MHz")
print(f"control shift, index follows compressed gain = "
      f"{control[1]/1e6:.2f} MHz")
print(f"crossover frequency at high level = {f_cross/1e9:.3f} GHz")
print(f"FM/AM at crossover, law: {abs(ratio_law)/1e12:.4f} GHz/mW, "
      f"{np.degrees(np.angle(ratio_law)):.2f} deg")
print(f"FM/AM at crossover, simulated: {abs(ratio_sim)/1e12:.4f} GHz/mW, "
      f"{np.degrees(np.angle(ratio_sim)):.2f} deg")
print(f"neglected eps*S, largest in pulse = {EPS*s.max():.4f}")
print(f"neglected spontaneous term, largest = "
      f"{PREF*spont_rate.max()/1e6:.1f} MHz")
print(f"carrier excursion / threshold density = "
      f"{100*(carriers.max()-carriers.min())/N_TH:.2f} %")
print(f"thermal inputs: {TUNING_NM_K} nm/K, {R_THERMAL:.0f} K/W, "
      f"{HEAT_CAP} J/(cm3 K), {V_JUNCTION} V, {R_SERIES:.0f} ohm")
print(f"thermal tuning = {ghz_per_k:.2f} GHz/K; extra heat = "
      f"{heat*1e3:.2f} mW")
print(f"heating in the pulse, upper bound: {warm_pulse:.4f} K, "
      f"{warm_pulse*ghz_per_k:.3f} GHz")
print(f"heating if the high level is held: {warm_steady:.3f} K, "
      f"{warm_steady*ghz_per_k:.2f} GHz")
print("all tests passed")
```

Printed output:

```
wavelength 1550 nm; photon energy 0.7999 eV
length 250 um, width 1.5 um, total well thickness 42 nm
active volume V = 1.5750e-11 cm3; Gamma = 0.06
alpha = 3.0; eps = 2.0e-17 cm3; gain slope = 6.0e-16 cm2
transparency density = 1.50e+18 cm-3; beta = 1e-04
recombination A = 1e+08 s-1, B = 1e-10 cm3/s, C = 4e-29 cm6/s
group index 3.7; phase index 3.2
internal loss 15 cm-1; mirror loss 40 cm-1; front share 0.9
photon lifetime = 2.244 ps; eta = 0.6545
threshold density = 3.028e+18 cm-3
kappa = 9.0827e+11 s-1 W-1
adiabatic coefficient alpha*kappa/4pi = 0.2168 GHz/mW
alpha/4pi = 0.2387
cavity shift for 1e17 cm-3: root 6.9638 GHz, formula 6.9636 GHz
levels 3 and 10 mW; currents 11.65 and 25.12 mA
slope efficiency: rate equations 0.5197 W/A, photon counting 0.5236 W/A
photon density at high level = 1.019e+15 cm-3
eps*S at high level = 0.0204
current pulse: midpoints 200 and 1700 ps, 10-90% edge 43.9 ps
instant: time ps | P mW | transient, adiabatic, law, simulated GHz
highest frequency: 241.2 | 8.950 | 7.672, 1.941, 9.613, 9.751
peak power: 271.8 | 15.886 | -0.006, 3.445, 3.439, 3.438
plateau: 1500.0 | 10.000 | 0.000, 2.168, 2.168, 2.167
lowest frequency: 1751.5 | 3.428 | -5.948, 0.743, -5.205, -5.250
lowest power after the pulse = 1.177 mW
steady shift: law 1.5178 GHz, simulated 1.5209 GHz
steady shift in wavelength = -12.16 pm
largest error / peak chirp: law 1.57 %, full relation 0.0005 %
control shift without compression = 2.99 MHz
control shift, index follows compressed gain = 3.01 MHz
crossover frequency at high level = 1.446 GHz
FM/AM at crossover, law: 0.3066 GHz/mW, 45.00 deg
FM/AM at crossover, simulated: 0.3099 GHz/mW, 45.56 deg
neglected eps*S, largest in pulse = 0.0324
neglected spontaneous term, largest = 11.0 MHz
carrier excursion / threshold density = 7.12 %
thermal inputs: 0.1 nm/K, 80 K/W, 1.5 J/(cm3 K), 1.0 V, 5 ohm
thermal tuning = -12.48 GHz/K; extra heat = 8.95 mW
heating in the pulse, upper bound: 0.0341 K, -0.425 GHz
heating if the high level is held: 0.716 K, -8.93 GHz
all tests passed
```
